# Rayleigh collapse time of an empty spherical cavity from energy conservation: test program

```python
# Result under test: an empty spherical cavity of radius R0 in an unbounded,
# inviscid, incompressible liquid (density rho, far pressure p, initially at
# rest) closes in T = C R0 sqrt(rho/p), C = sqrt(pi/6) Gamma(5/6)/Gamma(4/3).
# Scaled symbols: x = R/R0, time in R0 sqrt(rho/p), speed v in sqrt(p/rho).
# The energy result is compared with integration of the momentum equation.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy.special import gamma, beta, betainc

# Momentum equation: integrate the radial acceleration of the liquid over r.
t, r, a = sp.symbols("t r a", positive=True)
V, A = sp.symbols("V A", real=True)
R = sp.Function("R")(t)
u = R**2 * R.diff(t) / r**2
acc_field = (u.diff(t) + u * u.diff(r)).doit()
acc_field = acc_field.subs(R.diff(t, 2), A).subs(R.diff(t), V).subs(R, a)
momentum = sp.integrate(sp.expand(acc_field), (r, a, sp.oo))
assert sp.simplify(momentum - (a * A + sp.Rational(3, 2) * V**2)) == 0


def bubble(vapour=0.0, tension=0.0, inv_re=0.0, gas=0.0, inv_wall=0.0,
           amp=0.0, phase=0.0, omega=0.0, mach=0.0):
    """Scaled wall acceleration; all arguments zero gives the ideal cavity.
    inv_wall = R0/h (image source); mach = sqrt(p/rho)/c (Keller-Miksis,
    used here only with constant pressures and no wall)."""
    def acceleration(x, v, time):
        drive = (1 + amp * np.sin(phase + omega * time) - vapour
                 + tension / x + 4 * inv_re * v / x)
        if gas > 0:
            drive -= gas * x**(-4.2)      # adiabatic gas, exponent 3*1.4
        m = mach * v
        inertia = (1.5 - 0.5 * m + inv_wall * x) * v**2
        return -((1 + m) * drive + inertia) / (x * (1 - m + inv_wall * x / 2))
    return acceleration


def shell(L):
    """Finite liquid shell, initial outer radius L*R0, pressure p outside."""
    def acceleration(x, v, time):
        S = (L**3 + x**3 - 1)**(1 / 3)
        Q = x**2 * v
        Qdot = (-1 + Q**2 / 2 * (x**-4 - S**-4)) / (1 / x - 1 / S)
        return (Qdot - 2 * x * v**2) / x**2
    return acceleration


def collapse(acceleration, x_end=1e-3):
    """Time and speed at x_end, or at the first minimum if that is earlier.
    The stretched variable s, dt = x^(5/2) ds, resolves the final stage."""
    def rhs(s, y):
        x, v, time = y
        stretch = x**2.5
        return [stretch * v, stretch * acceleration(x, v, time), stretch]

    def reached(s, y):
        return y[0] - x_end

    def rebound(s, y):
        return y[1]
    reached.terminal, reached.direction = True, -1
    rebound.terminal, rebound.direction = True, 1
    sol = solve_ivp(rhs, (0, 1e6), [1.0, 0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13, events=[reached, rebound])
    assert sol.status == 1
    return sol.y[2, -1], sol.y[1, -1]


# Coefficient: closed form, quadrature, and integrated equation of motion.
C = np.sqrt(np.pi / 6) * gamma(5 / 6) / gamma(4 / 3)
mp.mp.dps = 30
integral = float(mp.quad(lambda x: x**1.5 / mp.sqrt(1 - x**3), [0, 0.5, 1]))
C_quad = np.sqrt(1.5) * integral
C_ode, _ = collapse(bubble())
assert abs(C_quad - C) < 1e-10
assert abs(C_ode - C) < 1e-6

# Energy law for the speed, and the partial times.
for x in (0.8, 0.5, 0.2):
    time_x, v_x = collapse(bubble(), x)
    assert abs(v_x**2 / (2 / 3 * (x**-3 - 1)) - 1) < 1e-6
    assert abs(time_x / C - (1 - betainc(5 / 6, 0.5, x**3))) < 1e-6
late = 0.4 * np.sqrt(1.5) * 0.05**2.5
assert abs(late / (C_ode - collapse(bubble(), 0.05)[0]) - 1) < 1e-3

# Unbounded limit of a finite shell, and first-order effect of a far wall.
mean_x = beta(7 / 6, 0.5) / beta(5 / 6, 0.5)
T_shell = {L: collapse(shell(L))[0] for L in (10.0, 1000.0)}
assert abs((1 - T_shell[1000.0] / C) * 2000 / mean_x - 1) < 5e-3
T_far_wall = collapse(bubble(inv_wall=0.01))[0]
assert abs((T_far_wall / C - 1) * 400 / mean_x - 1) < 5e-3

# Worked example: rough values for a warm-water ultrasonic cleaning bath.
R0, p, rho = 50e-6, 100e3, 990.0
p_vap, sigma, mu, c = 12e3, 0.068, 0.55e-3, 1540.0
freq, p_ac, R_nucleus, wall_ratio = 40e3, 120e3, 5e-6, 3.0
t_unit, v_unit = R0 * np.sqrt(rho / p), np.sqrt(p / rho)
T = C * t_unit
time_half, v_half = collapse(bubble(), 0.5)
speed_half = abs(v_half) * v_unit
R_half = 0.5 * R0
ke_integral = quad(lambda y: 0.5 * (speed_half / y**2)**2 * 4 * np.pi * y**2,
                   1, np.inf)[0]
kinetic_half = rho * R_half**3 * ke_integral
work_half = 4 * np.pi / 3 * p * (R0**3 - R_half**3)
assert abs(kinetic_half / work_half - 1) < 1e-6
assert abs(kinetic_half / (2 * np.pi * rho * R_half**3 * speed_half**2) - 1) < 1e-8

# Neglected effects, one at a time, for the numbers of the example.
vap = dict(vapour=p_vap / p)
ten = dict(tension=2 * sigma / (R0 * p))
vis = dict(inv_re=mu / (R0 * np.sqrt(p * rho)))
gas = dict(gas=(R_nucleus / R0)**3)
wall = dict(inv_wall=1 / wall_ratio)
sound = dict(amp=p_ac / p, omega=2 * np.pi * freq * t_unit)
eps = v_unit / c


def change(**effects):
    return 100 * (collapse(bubble(**effects))[0] / C_ode - 1)


assert abs(change(**vap) - 100 * ((1 - p_vap / p)**-0.5 - 1)) < 1e-3
T_all = collapse(bubble(**vap, **ten, **vis, **gas, **wall, **sound))[0] * t_unit
x_mach = (1 + 1.5 * (0.1 / eps)**2)**(-1 / 3)

print(f"Integral of x^1.5/sqrt(1-x^3), 0 to 1: {integral:.6f}")
print(f"Beta function B(5/6,1/2): {beta(5/6, 0.5):.6f}")
print(f"Gamma(5/6): {gamma(5/6):.6f}   Gamma(4/3): {gamma(4/3):.6f}")
print(f"Coefficient C, closed form: {C:.6f}")
print(f"Coefficient C, quadrature: {C_quad:.6f}")
print(f"Coefficient C, equation of motion: {C_ode:.6f}")
print(f"Time average of R/R0 during collapse: {mean_x:.4f}")
print(f"Coefficient, shell with L = 10 R0: {T_shell[10.0]:.5f}")
print(f"Coefficient, shell with L = 1000 R0: {T_shell[1000.0]:.5f}")
for x in (0.8, 0.5, 0.2, 0.1):
    left = 100 * betainc(5 / 6, 0.5, x**3)
    print(f"Share of T left at R/R0 = {x:.1f}: {left:.3f} %")
print(f"Input initial radius R0: {R0*1e6:.0f} um")
print(f"Input far pressure p: {p/1e3:.0f} kPa")
print(f"Input density rho: {rho:.0f} kg/m3")
print(f"Speed unit sqrt(p/rho): {v_unit:.3f} m/s")
print(f"Time unit R0 sqrt(rho/p): {t_unit*1e6:.3f} us")
print(f"Collapse time T: {T*1e6:.3f} us = {T*1e9:.0f} ns")
print(f"Total work available: {4*np.pi/3*p*R0**3*1e9:.2f} nJ")
print(f"Time to half radius: {time_half*t_unit*1e6:.3f} us")
print(f"Wall speed at half radius: {speed_half:.2f} m/s")
print(f"Kinetic energy at half radius (quadrature): {kinetic_half*1e9:.2f} nJ")
print(f"Work done down to half radius: {work_half*1e9:.2f} nJ")
print(f"Input vapour pressure: {p_vap/1e3:.0f} kPa")
print(f"Input surface tension: {sigma*1e3:.0f} mN/m")
print(f"Input viscosity: {mu*1e3:.2f} mPa s")
print(f"Input sound speed: {c:.0f} m/s")
print(f"Input gas nucleus radius at pressure p: {R_nucleus*1e6:.0f} um")
print(f"Gas pressure at R0: {gas['gas']*p/1e3:.3f} kPa")
print(f"Input wall distance h/R0: {wall_ratio:.0f}")
print(f"Input sound frequency: {freq/1e3:.0f} kHz")
print(f"Sound period: {1e6/freq:.1f} us")
print(f"Input sound pressure amplitude: {p_ac/1e3:.0f} kPa")
print(f"Change of T, vapour pressure: {change(**vap):+.2f} %")
print(f"Change of T, surface tension: {change(**ten):+.2f} %")
print(f"Change of T, viscosity: {change(**vis):+.2f} %")
print(f"Change of T, trapped gas: {change(**gas):+.3f} %")
print(f"Change of T, compressibility: {change(mach=eps):+.3f} %")
print(f"Change of T, rigid wall: {change(**wall):+.2f} %")
for degrees in (-30, 0, 90):
    shift = change(**sound, phase=np.radians(degrees))
    print(f"Change of T, sound from phase {degrees} deg: {shift:+.1f} %")
print(f"T, all but compressibility, phase 0: {T_all*1e6:.2f} us")
print(f"R/R0 where wall speed is 0.1 c: {x_mach:.3f}")
print(f"Share of T left there: {100*betainc(5/6, 0.5, x_mach**3):.2f} %")
print("all tests passed")
```

Output:

```
Integral of x^1.5/sqrt(1-x^3), 0 to 1: 0.746834
Beta function B(5/6,1/2): 2.240503
Gamma(5/6): 1.128787   Gamma(4/3): 0.892980
Coefficient C, closed form: 0.914681
Coefficient C, quadrature: 0.914681
Coefficient C, equation of motion: 0.914681
Time average of R/R0 during collapse: 0.8130
Coefficient, shell with L = 10 R0: 0.87666
Coefficient, shell with L = 1000 R0: 0.91431
Share of T left at R/R0 = 0.8: 35.556 %
Share of T left at R/R0 = 0.5: 9.755 %
Share of T left at R/R0 = 0.2: 0.960 %
Share of T left at R/R0 = 0.1: 0.169 %
Input initial radius R0: 50 um
Input far pressure p: 100 kPa
Input density rho: 990 kg/m3
Speed unit sqrt(p/rho): 10.050 m/s
Time unit R0 sqrt(rho/p): 4.975 us
Collapse time T: 4.550 us = 4550 ns
Total work available: 52.36 nJ
Time to half radius: 4.107 us
Wall speed at half radius: 21.71 m/s
Kinetic energy at half radius (quadrature): 45.81 nJ
Work done down to half radius: 45.81 nJ
Input vapour pressure: 12 kPa
Input surface tension: 68 mN/m
Input viscosity: 0.55 mPa s
Input sound speed: 1540 m/s
Input gas nucleus radius at pressure p: 5 um
Gas pressure at R0: 0.100 kPa
Input wall distance h/R0: 3
Input sound frequency: 40 kHz
Sound period: 25.0 us
Input sound pressure amplitude: 120 kPa
Change of T, vapour pressure: +6.60 %
Change of T, surface tension: -1.47 %
Change of T, viscosity: +0.11 %
Change of T, trapped gas: +0.110 %
Change of T, compressibility: +0.460 %
Change of T, rigid wall: +6.55 %
Change of T, sound from phase -30 deg: +7.8 %
Change of T, sound from phase 0 deg: -14.5 %
Change of T, sound from phase 90 deg: -31.7 %
T, all but compressibility, phase 0: 4.25 us
R/R0 where wall speed is 0.1 c: 0.141
Share of T left there: 0.40 %
all tests passed
```
